\section*{Weak silicon–silicon pi bonds and the size of sideways 3p overlap}

\section{The belief and what it asserts}

\textbf{Q.} The pi bond of disilene, H$_2$Si=SiH$_2$, is much weaker than that of ethylene. I take the reason to be geometric. The silicon atoms are so far apart that their 3p orbitals, standing side by side, hardly overlap. Without overlap there is no pi bond worth the name.

\textbf{A.} That argument contains two claims: that the sideways overlap is small, and that overlap measures bond strength. The first can be settled by evaluating an integral. Which orbitals and distances would you accept?

\textbf{Q.} Slater orbitals, with 1.34~\AA\ for ethylene and 2.15~\AA\ for disilene. Take both molecules planar, so that ``sideways'' has a clear meaning.

\textbf{A.} Then let the bond lie along $z$ and the pi orbitals point along $x$, normal to the molecular plane. In atomic units, each orbital is
\begin{equation}
\phi=N\,x\,r^{n-2}e^{-\zeta r},\qquad \zeta=\frac{Z-\sigma}{n},
\end{equation}
with $n=2$ for carbon and $n=3$ for silicon. Slater's rules give the screening $\sigma$: 0.35 for each other electron of the valence shell, 0.85 for each electron one shell further in, and 1 for each deeper one. Hence
\begin{align}
Z-\sigma&=6-3(0.35)-2(0.85)=3.25 &&\text{(C)},\\
Z-\sigma&=14-3(0.35)-8(0.85)-2=4.15 &&\text{(Si)},
\end{align}
so that $\zeta=1.625$ and $1.383$ bohr$^{-1}$.

The angular average of $x^2$ is $r^2/3$, so normalization requires
\begin{equation}
1=N^2\frac{4\pi}{3}\int_0^\infty r^{2n}e^{-2\zeta r}\,dr
 =N^2\frac{4\pi}{3}\frac{(2n)!}{(2\zeta)^{2n+1}},
\end{equation}
which gives $N^2=3(2\zeta)^{2n+1}/[4\pi(2n)!]$.

\section{The overlap integral}

\textbf{Q.} The product of two exponentials on different centres looks awkward.

\textbf{A.} It becomes a single exponential in spheroidal coordinates. With $r_a$ and $r_b$ the distances from the two nuclei, which are $R$ apart, set
\begin{equation}
r_a=\tfrac R2(\xi+\eta),\qquad r_b=\tfrac R2(\xi-\eta),
\qquad \xi\ge1,\quad -1\le\eta\le1 .
\end{equation}
Then $r_a+r_b=R\xi$ and $r_ar_b=(R/2)^2(\xi^2-\eta^2)$. The volume element is $(R/2)^3(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$, and
$x^2=(R/2)^2(\xi^2-1)(1-\eta^2)\cos^2\varphi$. Both orbitals have the same $x$, because the nuclei differ only in $z$.

The integral of $\cos^2\varphi$ is $\pi$. The powers of $R/2$ add up to $2+2(n-2)+3=2n+1$ and combine with $(2\zeta)^{2n+1}$ to give $p^{2n+1}$, where $p=\zeta R$. Therefore
\begin{equation}
S_n=\frac{3p^{2n+1}}{4(2n)!}\int_1^\infty\! d\xi\,e^{-p\xi}(\xi^2-1)
\int_{-1}^{1}\! d\eta\,(1-\eta^2)(\xi^2-\eta^2)^{n-1}.
\label{eq:S}
\end{equation}

The $\eta$ integral needs three moments. The integrals of $(1-\eta^2)$, $(1-\eta^2)\eta^2$ and $(1-\eta^2)\eta^4$ are $4/3$, $4/15$ and $4/35$. For $n=2$ the inner integral is $\tfrac43\xi^2-\tfrac4{15}=\tfrac4{15}(5\xi^2-1)$. For $n=3$ it is
\begin{equation}
\tfrac43\xi^4-\tfrac8{15}\xi^2+\tfrac4{35}=\tfrac4{105}(35\xi^4-14\xi^2+3).
\end{equation}
The prefactors in \eqref{eq:S} are $p^5/32$ and $p^7/960$. Multiplying everything out gives
\begin{align}
S_2&=\frac{p^5}{120}\int_1^\infty(5\xi^4-6\xi^2+1)\,e^{-p\xi}d\xi,\\
S_3&=\frac{p^7}{25200}\int_1^\infty(35\xi^6-49\xi^4+17\xi^2-3)\,e^{-p\xi}d\xi .
\end{align}

Repeated integration by parts turns the integral of a polynomial $g$ into its derivatives at the lower limit:
\begin{equation}
\int_1^\infty g(\xi)e^{-p\xi}d\xi=e^{-p}\sum_{k\ge0}\frac{g^{(k)}(1)}{p^{k+1}} .
\end{equation}
For $n=2$ the values $g(1),g'(1),\dots$ are $0,8,48,120,120$. For $n=3$ they are $0,48,496,3024,11424,25200,25200$. Inserting them gives
\begin{align}
S_2&=e^{-p}\left[1+p+\frac{2p^2}{5}+\frac{p^3}{15}\right],\label{eq:S2}\\
S_3&=e^{-p}\left[1+p+\frac{34p^2}{75}+\frac{3p^3}{25}
+\frac{31p^4}{1575}+\frac{p^5}{525}\right].\label{eq:S3}
\end{align}

\textbf{Q.} Do they behave sensibly at the ends?

\textbf{A.} At small $p$ the linear terms cancel against those of $e^{-p}$. What remains is $S_2\simeq1-p^2/10$ and $S_3\simeq1-7p^2/150$, so coincident orbitals have unit overlap, as they must. At large $p$ the leading forms are $p^3e^{-p}/15$ and $p^5e^{-p}/525$, and both vanish. Your picture is therefore correct for a sufficiently stretched bond. What matters is where the real distances fall.

\section{The numbers}

\textbf{Q.} Then put them in.

\textbf{A.} With $R$ converted to bohr, $p=4.115$ for carbon and $p=5.620$ for silicon. The exponential and the bracket are then
\begin{align}
S_{\mathrm C}&=0.016328\times16.533=0.270,\\
S_{\mathrm{Si}}&=0.003623\times72.567=0.263 .
\end{align}
Direct numerical integration of the orbital products gives the same values. The ratio of silicon to carbon is 0.97.

\textbf{Q.} The exponential for silicon is between four and five times smaller, as I expected. The bracket makes up for it?

\textbf{A.} Yes, very nearly. It is larger for silicon because $p$ is larger and because the polynomial for $n=3$ has higher powers of $p$. Both factors depend on $p=\zeta R$, so neither alone measures the orbital's size. For that, take the mean radius:
\begin{equation}
\langle r\rangle=\frac{\int_0^\infty r^{2n+1}e^{-2\zeta r}dr}{\int_0^\infty r^{2n}e^{-2\zeta r}dr}
=\frac{(2n+1)!}{(2\zeta)^{2n+2}}\,\frac{(2\zeta)^{2n+1}}{(2n)!}=\frac{2n+1}{2\zeta}.
\end{equation}
It is 0.814~\AA\ for carbon and 1.339~\AA\ for silicon. The bond is longer, but the orbital is larger in nearly the same proportion: $R/\langle r\rangle$ is 1.65 for carbon and 1.61 for silicon. Since $p=(n+\tfrac12)R/\langle r\rangle$, the overlap depends on this ratio and on $n$, and on nothing else in this model.

Your expectation does describe a different calculation. Carbon 2p orbitals placed 2.15~\AA\ apart have an overlap of only 0.060. Lengthening the bond without enlarging the orbital cuts the overlap from 0.270 to 0.060; replacing the orbital by silicon 3p brings it back to 0.263.

\textbf{Q.} Perhaps the agreement depends on your choice of 2.15~\AA.

\textbf{A.} Only mildly. At 2.10~\AA\ the silicon overlap is 0.278, and at 2.25~\AA\ it is 0.234. Relative to the fixed carbon value, these are 3\% higher and 13\% lower. I call two overlaps comparable when they differ by less than 25\%, and the whole interval satisfies that.

\section{The missing node}

\textbf{Q.} A true 3p orbital has a radial node near the nucleus. Yours has none. Could the node spoil the result?

\textbf{A.} That needs orbitals that have the node. Take the free atoms in their triplet state, with two singly occupied p orbitals, at the restricted open-shell Hartree--Fock level. Place two copies of such an orbital side by side at the same distances as before. In the def2-TZVP basis the overlaps are 0.344 for carbon and 0.328 for silicon, a ratio of 0.95. The larger def2-QZVP basis changes neither by more than 0.001.

The absolute values exceed the Slater ones by about a quarter, so 0.27 should not be read as a property of ethylene independent of the orbital model. The comparison between the two elements survives the change of orbital. These are still frozen atomic orbitals; in a molecule they would adjust to their surroundings.

\section{Why overlap does not fix the energy}

\textbf{Q.} I concede the overlap. But then the silicon pi bond ought to be about as strong as the carbon one, and it is not.

\textbf{A.} That conclusion uses your second claim, that overlap measures strength. Overlap is a pure number, while a bond energy needs an energy scale. Shrink a pair of orbitals by a factor $\lambda$, so that $\phi_\lambda(\mathbf r)=\lambda^{3/2}\phi(\lambda\mathbf r)$, and shorten the distance to $R/\lambda$. Substituting $\mathbf u=\lambda\mathbf r$ in each integral gives
\begin{align}
S&\to S &&\text{(the volume element cancels }\lambda^3),\\
T_{ab}&\to\lambda^2T_{ab} &&\text{(two derivatives)},\\
V_{ab}&\to\lambda V_{ab} &&\text{(one factor }1/r,\text{ fixed nuclear charges)}.
\end{align}
For a pair of Gaussian p orbitals with $\lambda=1.5$, the computed integrals change by factors of 1.000, 2.250 and 1.500. Two pairs can thus have identical overlap and different energies.

\textbf{Q.} So larger orbitals at larger distance mean smaller energies?

\textbf{A.} Scaling suggests that direction. It does not predict the silicon value, because 3p is not a magnified 2p and the effective charges differ. The coupling has to be computed in the molecules themselves.

Take one p orbital on each atom, with Fock matrix elements $F_{aa}=F_{bb}$ and $F_{ab}$. By symmetry the combinations are $\phi_a\pm\phi_b$, and the secular equations reduce to
\begin{equation}
F_{aa}\pm F_{ab}=E_\pm(1\pm S).
\end{equation}
Half the separation between the antibonding level $E_-$ and the bonding level $E_+$ is
\begin{align}
B&=\frac12\left[\frac{F_{aa}-F_{ab}}{1-S}-\frac{F_{aa}+F_{ab}}{1+S}\right]\nonumber\\
&=\frac{(F_{aa}-F_{ab})(1+S)-(F_{aa}+F_{ab})(1-S)}{2(1-S^2)}
=\frac{SF_{aa}-F_{ab}}{1-S^2}.
\end{align}
The last step holds because the terms $F_{aa}$ and $F_{ab}S$ cancel, while $SF_{aa}$ and $-F_{ab}$ each occur twice. A shift of the energy zero by $c$ adds $c$ to $F_{aa}$ and $cS$ to $F_{ab}$, which leaves $B$ unchanged.

I use the triplet-atom orbitals in the Hartree--Fock Fock operator of each planar molecule, with the def2-TZVP basis. The results are
\begin{align}
B_{\mathrm C}&=\frac{0.344(-4.66)+8.85}{1-0.344^2}\,\text{eV}\simeq8.2\ \text{eV},\\
B_{\mathrm{Si}}&=\frac{0.328(-4.09)+5.46}{1-0.328^2}\,\text{eV}\simeq4.6\ \text{eV}.
\end{align}
The overlaps differ by 5\%, but the silicon coupling is only 0.56 of the carbon one. $B$ is neither a bond energy nor an excitation energy: it belongs to frozen orbitals in a mean field, and one of its two levels is empty.

\section{The strength of the pi bond}

\textbf{Q.} Can you show the weakness itself, rather than a matrix element?

\textbf{A.} Twist one end of the molecule about the bond. After a rotation by $\theta$, its p orbital is $\cos\theta\,p_x+\sin\theta\,p_y$. The overlap of $p_x$ on one atom with $p_y$ on the other vanishes, because the integrand is odd in $x$. The overlap is therefore $S\cos\theta$, and it is zero at $90^\circ$. As an estimate of the pi strength I take
\begin{equation}
E_{\text{twist}}=E(\text{perpendicular triplet})-E(\text{planar singlet}),
\end{equation}
with all bond lengths and H--X--H angles held fixed. In the def2-SVP basis the energies are:

\begin{center}
\begin{tabular}{lccc}
 & C$_2$H$_4$ & Si$_2$H$_4$ & Si/C\\
Hartree--Fock (eV) & 2.20 & 0.57 & 0.26\\
Frozen-core MP2 (eV) & 3.25 & 1.20 & 0.37
\end{tabular}
\end{center}

At both levels silicon is much the weaker. The planar singlet is treated as spin-restricted and the triplet as unrestricted. With these references, correlation at the MP2 level about doubles the silicon value, so these numbers are estimates. The restricted singlet of planar disilene is not the lowest Hartree--Fock solution: a spin-unrestricted one lies about 0.08~eV lower (0.001~eV for ethylene), which would raise the silicon Hartree--Fock entry to about 0.65~eV and the ratio to about 0.30. With the larger def2-TZVP basis the four energies change by at most about 0.05~eV. The estimates leave out higher correlation, relaxation of the twisted geometry and vibration. The difference also contains the exchange energy of the triplet, the interaction of each p orbital with the neighbouring X--H bonds, and changes in the sigma frame. It is not a pure pi energy, and I do not assign the whole contrast to $B$.

The fixed distances are reasonable at this level. With the other parameters held, the planar MP2 minima lie near 1.34~\AA\ and 2.14~\AA\ in def2-SVP; def2-TZVP shortens them by less than 0.01~\AA, to about 1.33~\AA\ and 2.14~\AA.

\section{Trans-bending}

\textbf{Q.} But disilene need not be planar. Its two SiH$_2$ groups can fold in opposite directions. Does your overlap apply there?

\textbf{A.} Not as it stands. Suppose each p orbital simply follows the normal of its own SiH$_2$ plane. In a trans-bent molecule the two normals remain parallel, both tilted by the same angle $\tau$ towards the bond axis. Each orbital is then $\cos\tau\,p_x+\sin\tau\,p_z$. The mixed $p_x$--$p_z$ overlaps vanish by reflection in $x$, which leaves
\begin{equation}
S(\tau)=\cos^2\tau\,S_{xx}+\sin^2\tau\,S_{zz}.
\end{equation}
The end-on integral $S_{zz}$ now enters. It is negative at this distance, because the lobes of two parallel $p_z$ orbitals that face each other have opposite signs. In this frozen-orbital picture a tilt therefore reduces the overlap, and quickly: with the Slater value $S_{zz}=-0.381$, $S(\tau)$ is 0.244, 0.188 and 0.102 at $10^\circ$, $20^\circ$ and $30^\circ$. At $20^\circ$ it is already 30\% below the carbon value, outside the range I called comparable. In the real molecule silicon 3s character mixes in as well. The value 0.263 is $S_{xx}$, the overlap of the planar reference.

In the def2-SVP basis the energy at stake is small. With bond lengths and the H--Si--H angle fixed, the MP2 energy relative to the planar form is $-0.005$, $-0.010$ and $+0.003$~eV at bends of $10^\circ$, $20^\circ$ and $30^\circ$. The lowest of these points is at $20^\circ$, but such differences are too fine for this level to establish the equilibrium angle. In the def2-SVP basis used here, the curve is nearly flat on the scale of the 1.20~eV needed for twisting; def2-TZVP shifts the $20^\circ$ and $30^\circ$ values by 0.002 to 0.003~eV, so the last digit is not converged but the curve stays flat.

\textbf{Q.} How far does this carry over to disilenes that can be handled in a flask?

\textbf{A.} Those usually carry bulky groups in place of hydrogen, and their Si=Si distances are very roughly 2.1 to 2.3~\AA. The parent distance used here is typical of the shorter ones. Over most of that range the change in length moves the planar Slater overlap by the amounts already found, down to 0.234 at 2.25~\AA. Bending and twisting by the substituents break the planar assumption, and their effect on the overlap has not been computed here.

\textbf{Q.} Then I have to restate my belief. In the planar reference the 3p orbitals overlap about as well as the carbon 2p orbitals do. The same overlap buys less energy in silicon, and a weak pi bond is no evidence that the overlap is missing.

\textbf{A.} Yes, at ordinary double-bond distances. If the bond is stretched far enough, the exponential in \eqref{eq:S3} wins, and your original picture becomes the right one. The numerical output below lists most of the values used in this exchange.

\section*{Computed results}
\begin{verbatim}
C: X-X, X-H = 1.34, 1.09 angstrom; H-X-H = 117 degree
C: effective charge = 3.25, zeta = 1.6250 1/bohr, p = 4.1149
C: exp(-p) = 0.016328, polynomial = 16.533
C: Slater pi overlap, formula = 0.2699, quadrature = 0.2699
C: mean radius = 0.814 angstrom, R/mean radius = 1.646
Si: X-X, X-H = 2.15, 1.48 angstrom; H-X-H = 115 degree
Si: effective charge = 4.15, zeta = 1.3833 1/bohr, p = 5.6204
Si: exp(-p) = 0.003623, polynomial = 72.567
Si: Slater pi overlap, formula = 0.2629, quadrature = 0.2629
Si: mean radius = 1.339 angstrom, R/mean radius = 1.606
Slater overlap ratio Si/C = 0.974
C 2p pi overlap at 2.15 angstrom = 0.0600
Si 3p pi overlap at 2.10 angstrom = 0.2782
Si 3p pi overlap at 2.25 angstrom = 0.2342
Scale factor 1.50: overlap x 1.000, kinetic x 2.250, attraction x 1.500
C: atomic HF pi overlap, SVP = 0.3390, TZVP = 0.3444, QZVP = 0.3447
C: F_aa = -4.656 eV, F_ab = -8.845 eV, half splitting B = 8.215 eV
C: planar MP2 minimum, X-X = 1.342 angstrom
C: twisting energy, HF = 2.20 eV, MP2 = 3.25 eV
Si: atomic HF pi overlap, SVP = 0.3152, TZVP = 0.3276, QZVP = 0.3285
Si: F_aa = -4.089 eV, F_ab = -5.456 eV, half splitting B = 4.611 eV
Si: planar MP2 minimum, X-X = 2.141 angstrom
Si: twisting energy, HF = 0.57 eV, MP2 = 1.20 eV
Atomic HF overlap ratio Si/C = 0.951
Half-splitting ratio Si/C = 0.561
Twisting-energy ratio Si/C, HF = 0.258, MP2 = 0.370
Disilene bent by 10 degree: MP2 energy minus planar = -0.005 eV
Disilene bent by 20 degree: MP2 energy minus planar = -0.010 eV
Disilene bent by 30 degree: MP2 energy minus planar = +0.003 eV
\end{verbatim}
